# Tung's Bond-Polarization Barrier Formula: Effects of Bond Density and Length: test program

```python
"""
Result under test: bond-polarization (Tung) Schottky barrier
    barrier = gamma*(Phi - chi) + (1 - gamma)*gap/2
    gamma   = 1 - W/(gap + kappa),   W = 4 pi N d / eps
for a square lattice of bonds, each one metal site and one semiconductor site.
Phi: metal work function, chi: electron affinity, gap: band gap (eV)
N: bonds per area (1/angstrom^2), d: bond length along the normal (angstrom)
eps: relative screening constant, kappa: Coulomb terms between bond charges
p: electrons moved to the metal per bond, t = d*sqrt(N)
Lattice formula: gamma = Y/(Y + W), Y = gap - (2 sqrt(N)/eps)*(C + s(t)).
The formulas above set e^2/(4 pi eps0) = 1; the code restores it as the factor COUL.
Energies are in eV, lengths in angstrom, COUL in eV angstrom.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import minimize, brentq

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
GAP, CHI, EPS, DENS, LEN = 4.0, 3.0, 10.0, 0.05, 2.5

# Lattice constant C from the analytically continued sum of 1/|n|
half = mp.mpf(1) / 2
beta_half = (mp.zeta(half, mp.mpf(1) / 4) - mp.zeta(half, mp.mpf(3) / 4)) / 2
C = float(-4 * mp.zeta(half) * beta_half)

# One quadrant (i >= 1, j >= 0) represents all nonzero points, four times
RC = 600
qi, qj = np.meshgrid(np.arange(1, RC + 1), np.arange(0, RC + 1), indexing="ij")
n2 = (qi**2 + qj**2).ravel().astype(float)
n2 = n2[n2 <= RC**2]
nn = np.sqrt(n2)
n_short = nn[nn <= 60]


def s_sum(t):
    return 4 * np.sum(np.exp(-2 * np.pi * n_short * t) / n_short)


def t_sum(t):
    return 4 * np.sum(np.exp(-2 * np.pi * n_short * t))


def w_cap(dens, length):
    return 4 * np.pi * dens * length * COUL / EPS


def stiffness(dens, length, gap=GAP):
    root = np.sqrt(dens)
    return gap - 2 * root * COUL / EPS * (C + s_sum(length * root))


def gamma_formula(dens, length, gap=GAP):
    y, w = stiffness(dens, length, gap), w_cap(dens, length)
    return y / (y + w)


def kappa_direct(dens, length):
    """Explicit real-space sum over bonds, with the integral for the far tail."""
    t = length * np.sqrt(dens)
    total = -1 / t + 4 * np.sum(1 / nn - 1 / np.sqrt(n2 + t * t))
    total += np.pi * t * t / RC
    return 2 * np.sqrt(dens) * COUL / EPS * total


def gamma_direct(dens, length, gap=GAP):
    return 1 - w_cap(dens, length) / (gap + kappa_direct(dens, length))


def step_direct(dens, length, charge):
    """Potential difference across the double layer from explicit charges."""
    t, z = length * np.sqrt(dens), 3.0
    near, far = z - t / 2, z + t / 2
    phi = 1 / near - 1 / far
    phi += 4 * np.sum(1 / np.sqrt(n2 + near**2) - 1 / np.sqrt(n2 + far**2))
    phi += 2 * np.pi * t * z / np.sqrt(RC**2 + z**2)
    return 2 * phi * charge * np.sqrt(dens) * COUL / EPS


# Test of C: uniform-background integral minus lattice sum, both with a Gaussian cutoff
alpha = 1e-4
c_cut = np.pi * np.sqrt(np.pi / alpha) - 4 * np.sum(np.exp(-alpha * n2) / nn)
assert abs(c_cut - C) < 2e-4

# Test of the lattice formula against direct sums over a range of geometries
for dens in (0.03, 0.05, 0.07):
    for length in (1.5, 2.5, 3.5):
        k_form = stiffness(dens, length) + w_cap(dens, length) - GAP
        assert abs(k_form - kappa_direct(dens, length)) < 1e-4

# Hardness matrix of an 8 x 8 periodic patch of independent bond charges
L = 8
t0 = LEN * np.sqrt(DENS)
gi, gj = np.meshgrid(np.arange(-RC, RC + 1), np.arange(-RC, RC + 1), indexing="ij")
g2 = gi**2 + gj**2
keep = (g2 > 0) & (g2 <= RC**2)
r2 = g2[keep].astype(float)
pair = 2 * (1 / np.sqrt(r2) - 1 / np.sqrt(r2 + t0**2))
label = (gi[keep] % L) * L + gj[keep] % L
kernel = np.bincount(label, weights=pair, minlength=L * L)
kernel += 2 * np.pi * t0**2 / RC / L**2
kernel[0] -= 2 / t0
kernel *= np.sqrt(DENS) * COUL / EPS
ix, iy = np.divmod(np.arange(L * L), L)
diff = ((ix[:, None] - ix) % L) * L + (iy[:, None] - iy) % L
coulomb = kernel[diff]
hardness = coulomb + GAP * np.eye(L * L)
lowest = np.linalg.eigvalsh(hardness)[0]
checker = (-1.0) ** (ix + iy) / L
checker_value = checker @ hardness @ checker
assert lowest > 0
assert abs(lowest - checker_value) < 1e-6

# Semiconductor site energy: parabola through anion, neutral and cation
site = np.polyfit([-1, 0, 1], [-CHI, 0, CHI + GAP], 2)
assert np.allclose(site, [GAP / 2, CHI + GAP / 2, 0], atol=1e-10)


def total_energy(charges, phi_m):
    local = np.polyval(site, charges) - phi_m * charges
    return np.sum(local) + 0.5 * charges @ coulomb @ charges


# Barrier from minimization and explicit potential step, against the formula
gam = gamma_formula(DENS, LEN)
Y0, W0 = stiffness(DENS, LEN), w_cap(DENS, LEN)
rng = np.random.default_rng(4)
rows = []
for phi_m in (4.0, 4.5, 5.0, 5.5, 6.0):
    start = 0.1 * rng.standard_normal(L * L)
    best = minimize(total_energy, start, args=(phi_m,), method="BFGS").x
    p_form = (phi_m - CHI - GAP / 2) / (Y0 + W0)
    assert np.max(np.abs(best - p_form)) < 1e-4
    drop = step_direct(DENS, LEN, best.mean())
    barrier = phi_m - CHI - drop
    formula = gam * (phi_m - CHI) + (1 - gam) * GAP / 2
    assert abs(barrier - formula) < 1e-3
    rows.append((phi_m, p_form, W0 * p_form, formula))

# Near-neighbour estimate: enumerate its energy on a 4 x 4 periodic patch
spacing = 1 / np.sqrt(DENS)
energy_nn = 0.0
for i in range(4):
    for j in range(4):
        for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            energy_nn += 0.5 / (spacing * np.hypot(di, dj))
        energy_nn -= 1 / LEN
kappa_enum = 2 * energy_nn / 16 * COUL / EPS


def kappa_near(dens, length):
    return COUL / EPS * (4 * np.sqrt(dens) - 2 / length)


def gamma_near(dens, length):
    return 1 - w_cap(dens, length) / (GAP + kappa_near(dens, length))


assert abs(kappa_enum - kappa_near(DENS, LEN)) < 1e-10
turn_near = 4 * COUL / EPS / (GAP + 4 * np.sqrt(DENS) * COUL / EPS)
assert gamma_near(DENS, turn_near) > gamma_near(DENS, turn_near - 0.05)
assert gamma_near(DENS, turn_near) > gamma_near(DENS, turn_near + 0.05)

# Logarithmic sensitivities against finite differences of the direct sums
s0, T0, root0 = s_sum(t0), t_sum(t0), np.sqrt(DENS)
bracket = C + s0 - 2 * np.pi * t0 * T0
slope_N = -W0 * (Y0 + root0 * COUL / EPS * bracket) / (Y0 + W0) ** 2
slope_d = -W0 * (Y0 - W0 * T0) / (Y0 + W0) ** 2
h = 0.01
up, dn = np.exp(h), np.exp(-h)
fd_N = (gamma_direct(DENS * up, LEN) - gamma_direct(DENS * dn, LEN)) / (2 * h)
fd_d = (gamma_direct(DENS, LEN * up) - gamma_direct(DENS, LEN * dn)) / (2 * h)
assert abs(fd_N - slope_N) < 1e-3 and abs(fd_d - slope_d) < 1e-3

# Sign of the density bracket over a wide range of t
t_scan = np.linspace(0.05, 3.0, 60)
brackets = [C + s_sum(t) - 2 * np.pi * t * t_sum(t) for t in t_scan]
assert min(brackets) > 0


def length_condition(length):
    return stiffness(DENS, length) - w_cap(DENS, length) * t_sum(length * root0)


turn = brentq(length_condition, 1.2, 2.5)
g_turn = gamma_direct(DENS, turn)
assert g_turn > gamma_direct(DENS, turn - 0.1)
assert g_turn > gamma_direct(DENS, turn + 0.1)

dens_list = (0.03, 0.04, 0.05, 0.06, 0.07)
len_list = (1.3, 1.5, 2.0, 2.5, 3.0, 3.5)
scan_N = [gamma_direct(x, LEN) for x in dens_list]
assert np.all(np.diff(scan_N) < 0)

# Gaps at which overscreening and pattern instability begin
gap_over = GAP - Y0
gap_unstable = GAP - lowest
gap_test = 2.0
gamma_test = gamma_direct(DENS, LEN, gap_test)
assert gap_unstable < gap_test < gap_over and gamma_test < 0

print(f"Coulomb constant e^2/(4 pi eps0) = {COUL:.4f} eV angstrom")
print(f"gap = {GAP:.2f} eV, affinity = {CHI:.2f} eV, eps = {EPS:.1f}")
print(f"bond density N = {DENS:.3f} 1/angstrom^2 = {DENS*1e16:.2e} 1/cm^2")
print(f"bond length d = {LEN:.2f} angstrom, spacing a = {spacing:.3f} angstrom")
print(f"t = d sqrt(N) = {t0:.4f} (no unit)")
print(f"lattice constant C = {C:.6f}, s(t) = {s0:.4f}, T(t) = {T0:.4f}")
print(f"capacitor term W = {W0:.4f} eV")
print(f"local stiffness Y = {Y0:.4f} eV")
print(f"full kappa = {kappa_direct(DENS, LEN):.4f} eV")
print(f"gap + kappa = {Y0 + W0:.4f} eV")
print(f"gamma, full lattice sum = {gam:.4f}")
print(f"near-neighbour kappa = {kappa_near(DENS, LEN):.4f} eV")
print(f"gamma, near-neighbour kappa = {gamma_near(DENS, LEN):.4f}")
for phi_m, p_val, drop, bar in rows:
    print(f"Phi = {phi_m:.1f} eV: p = {p_val:+.4f} electrons, "
          f"step = {drop:+.4f} eV, no-dipole = {phi_m-CHI:.2f} eV, "
          f"barrier = {bar:.4f} eV")
print(f"d gamma / d ln N = {slope_N:.4f}, finite difference {fd_N:.4f}")
print(f"d gamma / d ln d = {slope_d:.4f}, finite difference {fd_d:.4f}")
print(f"smallest density bracket, t = 0.05 to 3: {min(brackets):.4f}")
for x, g in zip(dens_list, scan_N):
    print(f"d = {LEN:.1f} angstrom, N = {x:.2f} 1/angstrom^2: gamma = {g:.4f}, "
          f"near-neighbour {gamma_near(x, LEN):.4f}")
for x in len_list:
    print(f"N = {DENS:.2f} 1/angstrom^2, d = {x:.1f} angstrom: "
          f"gamma = {gamma_direct(DENS, x):.4f}, "
          f"near-neighbour {gamma_near(DENS, x):.4f}")
print(f"trend with d reverses at d = {turn:.3f} angstrom, gamma = {g_turn:.4f}")
print(f"near-neighbour reversal at d = {turn_near:.3f} angstrom")
print(f"lowest hardness eigenvalue (checkerboard) = {lowest:.4f} eV")
print(f"local stiffness Y is negative for gaps below {gap_over:.4f} eV")
print(f"uniform pattern is unstable for gaps below {gap_unstable:.4f} eV")
print(f"gap = {gap_test:.1f} eV, other inputs unchanged: gamma = {gamma_test:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
gap = 4.00 eV, affinity = 3.00 eV, eps = 10.0
bond density N = 0.050 1/angstrom^2 = 5.00e+14 1/cm^2
bond length d = 2.50 angstrom, spacing a = 4.472 angstrom
t = d sqrt(N) = 0.5590 (no unit)
lattice constant C = 3.900265, s(t) = 0.1423, T(t) = 0.1543
capacitor term W = 2.2619 eV
local stiffness Y = 1.3967 eV
full kappa = -0.3414 eV
gap + kappa = 3.6586 eV
gamma, full lattice sum = 0.3818
near-neighbour kappa = 0.1360 eV
gamma, near-neighbour kappa = 0.4531
Phi = 4.0 eV: p = -0.2733 electrons, step = -0.6182 eV, no-dipole = 1.00 eV, barrier = 1.6182 eV
Phi = 4.5 eV: p = -0.1367 electrons, step = -0.3091 eV, no-dipole = 1.50 eV, barrier = 1.8091 eV
Phi = 5.0 eV: p = +0.0000 electrons, step = +0.0000 eV, no-dipole = 2.00 eV, barrier = 2.0000 eV
Phi = 5.5 eV: p = +0.1367 electrons, step = +0.3091 eV, no-dipole = 2.50 eV, barrier = 2.1909 eV
Phi = 6.0 eV: p = +0.2733 electrons, step = +0.6182 eV, no-dipole = 3.00 eV, barrier = 2.3818 eV
d gamma / d ln N = -0.4265, finite difference -0.4265
d gamma / d ln d = -0.1771, finite difference -0.1770
smallest density bracket, t = 0.05 to 3: 0.5945
d = 2.5 angstrom, N = 0.03 1/angstrom^2: gamma = 0.5813, near-neighbour 0.6471
d = 2.5 angstrom, N = 0.04 1/angstrom^2: gamma = 0.4740, near-neighbour 0.5476
d = 2.5 angstrom, N = 0.05 1/angstrom^2: gamma = 0.3818, near-neighbour 0.4531
d = 2.5 angstrom, N = 0.06 1/angstrom^2: gamma = 0.3028, near-neighbour 0.3627
d = 2.5 angstrom, N = 0.07 1/angstrom^2: gamma = 0.2352, near-neighbour 0.2757
N = 0.05 1/angstrom^2, d = 1.3 angstrom: gamma = 0.4184, near-neighbour 0.6172
N = 0.05 1/angstrom^2, d = 1.5 angstrom: gamma = 0.4328, near-neighbour 0.5970
N = 0.05 1/angstrom^2, d = 2.0 angstrom: gamma = 0.4160, near-neighbour 0.5297
N = 0.05 1/angstrom^2, d = 2.5 angstrom: gamma = 0.3818, near-neighbour 0.4531
N = 0.05 1/angstrom^2, d = 3.0 angstrom: gamma = 0.3474, near-neighbour 0.3729
N = 0.05 1/angstrom^2, d = 3.5 angstrom: gamma = 0.3167, near-neighbour 0.2908
trend with d reverses at d = 1.559 angstrom, gamma = 0.4334
near-neighbour reversal at d = 1.089 angstrom
lowest hardness eigenvalue (checkerboard) = 2.6420 eV
local stiffness Y is negative for gaps below 2.6033 eV
uniform pattern is unstable for gaps below 1.3580 eV
gap = 2.0 eV, other inputs unchanged: gamma = -0.3637
ALL CHECKS PASSED
```
